# Drain-leakage field and voltage for a chosen Kane rate in silicon: test program

```python
# Result under test: phonon-assisted band-to-band generation in a uniform field F,
#   G = A F^(5/2) exp(-B/F),  B = (4/3) sqrt(2 mr) Eg^(3/2),
# its inversion for F by the Lambert function, and the drain-to-gate voltage
#   V = eps F^2/(2 N) + (kappa_s/kappa_ox) F t_ox   (zero flat-band voltage)
# of a depleted n-type drain under a gate oxide.
# Symbols: Eg gap, mc and mv band masses, mr reduced mass, N donor density,
# eps = kappa_s/(4 pi), t_ox oxide thickness. All algebra is in atomic units;
# printed quantities with a dimension carry their units.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import airy, lambertw

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
TIME = const.physical_constants["atomic unit of time"][0]
FIELD = HARTREE / BOHR                      # volt per angstrom
RATE = 1.0 / (BOHR**3 * TIME)               # per cubic angstrom per second

# Round model parameters
gap = 1.1 / HARTREE
mc = mv = 0.2
valleys = 6
phonon = 0.06 / HARTREE
deformation = 5.0 / FIELD
mass_density = 1.40 * const.atomic_mass / const.m_e * BOHR**3
thermal = const.k * 300.0 / const.e / HARTREE
target = 1.0 / RATE
donors = 5e-6 * BOHR**3
t_ox = 30.0 / BOHR
kappa_s, kappa_ox = 11.7, 3.9
eps, eps_ox = kappa_s / (4 * np.pi), kappa_ox / (4 * np.pi)

occupation = 1 / np.expm1(phonon / thermal)
coupling_one = 2 * valleys * deformation**2 / (2 * mass_density * phonon)
coupling = coupling_one * (2 * occupation + 1)


def ldos_1d(depth, m, F):
    k = (2 * m * F) ** (1 / 3)
    return k**2 / F * airy(depth * k / F)[0] ** 2


def ldos_3d(depth, m, F):
    k = (2 * m * F) ** (1 / 3)
    z = depth * k / F
    ai, aip = airy(z)[:2]
    return m * k / (2 * np.pi) * (aip**2 - z * ai**2)


def airy_rate(F, K, Eg, m_c, m_v):
    u = np.linspace(-0.3 * Eg, 1.3 * Eg, 8001)
    overlap = ldos_3d(u, m_v, F) * ldos_3d(Eg - u, m_c, F)
    return 2 * np.pi * K * trapezoid(overlap, u)


def kane_parameters(K, Eg, m_c, m_v):
    M = m_c + m_v
    mr = m_c * m_v / M
    A = K * np.sqrt(2 * np.pi) * M**1.5 * mr**0.25
    A /= 128 * np.pi**3 * 2**0.25 * Eg**1.75
    return A, 4 / 3 * np.sqrt(2 * mr) * Eg**1.5


def kane_rate(F, A, B):
    return A * F**2.5 * np.exp(-B / F)


def field_for_rate(G, A, B):
    return B / (2.5 * lambertw(B / 2.5 * (A / G) ** 0.4).real)


def wkb_exponent(F_s, slope, Eg, m_c, m_v):
    # Twice the smallest action over the position where the band changes;
    # the field is F_s - slope*x along the path.
    length = 2 * Eg / (F_s + np.sqrt(F_s**2 - 2 * slope * Eg))

    def energy(x):
        return F_s * x - slope * x**2 / 2

    def total(fraction):
        xs = fraction * length
        a = quad(lambda x: np.sqrt(2 * m_v * max(energy(x), 0)), 0, xs)[0]
        b = quad(lambda x: np.sqrt(2 * m_c * max(Eg - energy(x), 0)),
                 xs, length)[0]
        return 2 * (a + b)

    return minimize_scalar(total, bounds=(0.02, 0.98), method="bounded").fun


def bending(F):
    return eps * F**2 / (2 * donors)


def oxide_drop(F):
    return kappa_s / kappa_ox * F * t_ox


def voltage(F):
    return bending(F) + oxide_drop(F)


def solve_poisson(V):
    # Finite volumes, thermal electrons, no holes; returns x, potential, field.
    n = 2001
    x = np.linspace(0, 700 / BOHR, n)
    h = x[1] - x[0]
    phi = np.zeros(n)
    for _ in range(500):
        electrons = donors * np.exp(phi / thermal)
        res = np.zeros(n)
        res[1:-1] = (eps * (phi[2:] - 2 * phi[1:-1] + phi[:-2]) / h
                     + h * (donors - electrons[1:-1]))
        res[0] = (eps * (phi[1] - phi[0]) / h - eps_ox * (phi[0] + V) / t_ox
                  + h / 2 * (donors - electrons[0]))
        res[-1] = phi[-1]
        band = np.zeros((3, n))
        band[0, 1:] = eps / h
        band[2, :-1] = eps / h
        band[1] = -2 * eps / h - h * electrons / thermal
        band[1, 0] = (-eps / h - eps_ox / t_ox
                      - h / 2 * electrons[0] / thermal)
        band[1, -1] = 1.0
        band[2, -2] = 0.0
        step = solve_banded((1, 1), band, -res)
        phi = phi + step
        if np.max(np.abs(step)) < 1e-10:
            break
    else:
        raise RuntimeError("Poisson iteration did not converge")
    return x, phi, eps_ox / eps * (phi[0] + V) / t_ox


# Airy density of states against diagonalization, through a thermal average
m_t, F_t = 0.7, 1.3
grid = np.linspace(-12, 12, 961)
dx = grid[1] - grid[0]
levels, states = eigh_tridiagonal(1 / (m_t * dx**2) + F_t * grid,
                                  np.full(960, -1 / (2 * m_t * dx**2)))
from_states = np.sum(states[480] ** 2 / dx * np.exp(-levels))
e = np.linspace(-8, 40, 40001)
from_airy = trapezoid(ldos_1d(-e, m_t, F_t) * np.exp(-e), e)
assert abs(from_airy / from_states - 1) < 1e-3   # grid discretization

# Transverse integration of the one-dimensional density
direct = m_t / (2 * np.pi) * quad(lambda t: ldos_1d(0.8 + t, m_t, F_t), 0, 15)[0]
assert abs(direct / ldos_3d(0.8, m_t, F_t) - 1) < 1e-6

# Solve for the required field
A, B = kane_parameters(coupling, gap, mc, mv)
F_req = field_for_rate(target, A, B)
F_root = brentq(lambda F: np.log(kane_rate(F, A, B) / target), B / 100, B / 2)
assert abs(F_req / F_root - 1) < 1e-8

# Deep-gap density and Kane form: errors must vanish in proportion to F
def tail_error(F):
    u = gap / 2
    tail = mc * F / (16 * np.pi**2 * u)
    tail *= np.exp(-4 * np.sqrt(2 * mc) * u**1.5 / (3 * F))
    return ldos_3d(u, mc, F) / tail - 1

assert 1.7 < tail_error(F_req / 4) / tail_error(F_req / 8) < 2.3
for masses in ((mc, mv), (0.3, 0.15)):
    A_t, B_t = kane_parameters(coupling, gap, *masses)
    errors = [airy_rate(F, coupling, gap, *masses) / kane_rate(F, A_t, B_t) - 1
              for F in (F_req / 4, F_req / 8)]
    assert abs(errors[1]) < 0.05 and 1.7 < errors[0] / errors[1] < 2.3
    action = wkb_exponent(F_req, 0.0, gap, *masses)
    assert abs(action * F_req / B_t - 1) < 1e-5

# Logarithmic sensitivity; the tolerance covers the finite-field correction
slope_formula = 2.5 + B / F_req
slope_airy = np.log(airy_rate(1.001 * F_req, coupling, gap, mc, mv)
                    / airy_rate(0.999 * F_req, coupling, gap, mc, mv))
slope_airy /= np.log(1.001 / 0.999)
assert abs(slope_airy / slope_formula - 1) < 0.03

# Emission and absorption kept apart, with full Airy densities
def full_rate(F):
    emit = airy_rate(F, coupling_one * (occupation + 1), gap + phonon, mc, mv)
    absorb = airy_rate(F, coupling_one * occupation, gap - phonon, mc, mv)
    return emit + absorb

F_full = brentq(lambda F: np.log(full_rate(F) / target), F_req / 2, 2 * F_req)
assert abs(F_full / F_req - 1) < 0.08
airy_ratio = airy_rate(F_req, coupling, gap, mc, mv) / target
full_ratio = full_rate(F_req) / target

# Local and path-averaged translations into voltage
V_local = voltage(F_req)
F_path = F_req + donors * gap / (2 * eps * F_req)
V_path = voltage(F_path)
path_length = gap / F_req
width_path = eps * F_path / donors
assert path_length < width_path
assert bending(F_req) > gap
wkb_path = wkb_exponent(F_path, donors / eps, gap, mc, mv)
assert abs(wkb_path * F_req / B - 1) < 0.02

# Poisson solutions; tolerance covers the thermal edge of the depletion layer
_, _, F_poisson = solve_poisson(V_local)
x_p, phi_p, F_poisson_path = solve_poisson(V_path)
assert abs(F_poisson / F_req - 1) < 0.015
assert abs(F_poisson_path / F_path - 1) < 0.015
mean_poisson = gap / np.interp(phi_p[0] + gap, phi_p, x_p)
assert abs(mean_poisson / F_req - 1) < 0.02

# Shortcut with bending equal to the gap: mean field is half the surface field
F_edge = np.sqrt(2 * donors * gap / eps)
mean_edge = gap / (eps * F_edge / donors)
assert abs(mean_edge / F_edge - 0.5) < 1e-10
V_shortcut = gap + oxide_drop(F_req)
F_ten = field_for_rate(10 * target, A, B)
# Rate estimated with the mean path field when the surface field is F_req
x_loc = 2 * gap / (F_req + np.sqrt(F_req**2 - 2 * donors * gap / eps))
mean_local = gap / x_loc


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Gap", gap * HARTREE, "eV")
show("Conduction mass", mc, "electron masses")
show("Valence mass", mv, "electron masses")
show("Reduced mass", mc * mv / (mc + mv), "electron masses")
show("Number of valleys", valleys)
show("Phonon energy", phonon * HARTREE, "eV")
show("Deformation coupling", deformation * FIELD, "eV/angstrom")
show("Mass density", mass_density * const.m_e / const.atomic_mass / BOHR**3,
     "u/angstrom^3")
show("Thermal energy at 300 K", thermal * HARTREE, "eV")
show("Phonon occupation", occupation)
show("Coupling K", coupling, "atomic units")
show("Kane A", A, "atomic units")
show("Kane A converted", A * RATE / FIELD**2.5,
     "angstrom^-3 s^-1 (V/angstrom)^-5/2")
show("Kane B", B * FIELD, "V/angstrom")
show("Target rate", target * RATE, "angstrom^-3 s^-1")
show("Target rate converted", target * RATE * 1e24, "cm^-3 s^-1")
show("Lambert argument", B / 2.5 * (A / target) ** 0.4)
show("Lambert value", B / F_req / 2.5)
show("B/F at required field", B / F_req)
show("Required field F*", F_req * FIELD, "V/angstrom")
show("Required field converted", F_req * FIELD * 100, "MV/cm")
show("Sensitivity dlnG/dlnF, formula", slope_formula)
show("Sensitivity dlnG/dlnF, Airy", slope_airy)
show("Airy rate / Kane rate at F*", airy_ratio)
show("Airy rate with phonon energies / Kane rate at F*", full_ratio)
show("Field from Airy rate with phonon energies", F_full * FIELD, "V/angstrom")
show("Local voltage at that field", voltage(F_full) * HARTREE, "V")
show("Donor density", donors / BOHR**3, "angstrom^-3")
show("Oxide thickness", t_ox * BOHR, "angstrom")
show("Semiconductor relative permittivity", kappa_s)
show("Oxide relative permittivity", kappa_ox)
show("Local: depletion width", eps * F_req / donors * BOHR, "angstrom")
show("Local: surface bending", bending(F_req) * HARTREE, "V")
show("Local: oxide drop", oxide_drop(F_req) * HARTREE, "V")
show("Local: drain-to-gate voltage", V_local * HARTREE, "V")
show("Local: Poisson surface field", F_poisson * FIELD, "V/angstrom")
show("Local: mean field on path", mean_local * FIELD, "V/angstrom")
show("Local: Kane rate at mean field / target",
     kane_rate(mean_local, A, B) / target)
show("Local: voltage step for tenfold rate",
     (voltage(F_ten) - V_local) * HARTREE, "V")
show("Field for tenfold rate", F_ten * FIELD, "V/angstrom")
show("Shortcut voltage, bending = gap", V_shortcut * HARTREE, "V")
show("Path: tunnelling length", path_length * BOHR, "angstrom")
show("Path: depletion width", width_path * BOHR, "angstrom")
show("Path: surface field", F_path * FIELD, "V/angstrom")
show("Path: surface bending", bending(F_path) * HARTREE, "V")
show("Path: oxide drop", oxide_drop(F_path) * HARTREE, "V")
show("Path: drain-to-gate voltage", V_path * HARTREE, "V")
show("Path: WKB exponent", wkb_path)
show("Path: WKB exponent / (B/F*)", wkb_path * F_req / B, "", 5)
show("Path: Poisson surface field", F_poisson_path * FIELD, "V/angstrom")
show("Path: Poisson mean field", mean_poisson * FIELD, "V/angstrom")
print("PASS")
```

Printed output:

```
Gap: 1.1 eV
Conduction mass: 0.2 electron masses
Valence mass: 0.2 electron masses
Reduced mass: 0.1 electron masses
Number of valleys: 6
Phonon energy: 0.06 eV
Deformation coupling: 5 eV/angstrom
Mass density: 1.4 u/angstrom^3
Thermal energy at 300 K: 0.02585 eV
Phonon occupation: 0.1089
Coupling K: 0.08284 atomic units
Kane A: 0.001718 atomic units
Kane A converted: 2.527e+10 angstrom^-3 s^-1 (V/angstrom)^-5/2
Kane B: 0.2492 V/angstrom
Target rate: 1 angstrom^-3 s^-1
Target rate converted: 1e+24 cm^-3 s^-1
Lambert argument: 1444
Lambert value: 5.56
B/F at required field: 13.9
Required field F*: 0.01793 V/angstrom
Required field converted: 1.793 MV/cm
Sensitivity dlnG/dlnF, formula: 16.4
Sensitivity dlnG/dlnF, Airy: 16.26
Airy rate / Kane rate at F*: 0.8509
Airy rate with phonon energies / Kane rate at F*: 0.4799
Field from Airy rate with phonon energies: 0.01878 V/angstrom
Local voltage at that field: 3.969 V
Donor density: 5e-06 angstrom^-3
Oxide thickness: 30 angstrom
Semiconductor relative permittivity: 11.7
Oxide relative permittivity: 3.9
Local: depletion width: 231.9 angstrom
Local: surface bending: 2.079 V
Local: oxide drop: 1.614 V
Local: drain-to-gate voltage: 3.692 V
Local: Poisson surface field: 0.01785 V/angstrom
Local: mean field on path: 0.01512 V/angstrom
Local: Kane rate at mean field / target: 0.04909
Local: voltage step for tenfold rate: 0.9839 V
Field for tenfold rate: 0.02082 V/angstrom
Shortcut voltage, bending = gap: 2.714 V
Path: tunnelling length: 61.35 angstrom
Path: depletion width: 262.5 angstrom
Path: surface field: 0.0203 V/angstrom
Path: surface bending: 2.665 V
Path: oxide drop: 1.827 V
Path: drain-to-gate voltage: 4.492 V
Path: WKB exponent: 13.86
Path: WKB exponent / (B/F*): 0.99725
Path: Poisson surface field: 0.02023 V/angstrom
Path: Poisson mean field: 0.01784 V/angstrom
PASS
```
